**Germanium condensation: what remains when silicon is oxidized out of a SiGe layer**

With all germanium retained and equal atomic volumes, the final thickness is the initial thickness times `x_initial / x_final`, where `x` is the atomic fraction of germanium. A 50 nm layer at 20 percent becomes 20 nm at 50 percent when 75 percent of its silicon is oxidized; oxidizing all the silicon leaves 10 nm of pure germanium. The program asserts these results against a count in which silicon atoms are removed one at a time, and does the same for a 5 percent germanium loss and for the change in atomic volume. It also solves the diffusion equation in the shrinking layer, with `speed` the thickness consumed per second and `diffusivity` the Si-Ge interdiffusivity, and asserts that the average reaches 50 percent at the predicted thickness, that slow oxidation gives the parabolic profile, and that an inert anneal decays at the predicted rate. The output shows a germanium difference across the layer of 2.5 points for a diffusivity of 1 nm²/s and 30 points for 0.1 nm²/s. The ideal-solution solidus is asserted against a direct comparison of free energies. It lies at about 1100 °C for 50 percent germanium, while at 1000 °C melting starts at about 78 percent.

## Numerical verification

```python
"""Germanium condensation: selective oxidation of silicon in a SiGe layer.

Result under test: with all Ge retained and equal atomic volumes,
    final thickness = initial thickness * x_initial / x_final,
where x is the atomic fraction of Ge. A 50 nm layer with x = 0.2 becomes
20 nm with x = 0.5 when only PART of its Si is oxidized; oxidizing all
the Si leaves pure Ge. Thickness excludes the oxide.
Other symbols: speed = alloy thickness consumed per second,
diffusivity = Si-Ge interdiffusivity, s = height / current thickness
(s = 0 at the buried oxide, s = 1 at the oxidizing front).
"""
import numpy as np
from scipy.constants import N_A, R, zero_Celsius
from scipy.integrate import solve_ivp, trapezoid
from scipy.optimize import brentq

t_initial, x_initial, x_final = 50.0, 0.20, 0.50

# Formulas under test
t_final = t_initial * x_initial / x_final
ge_equivalent = t_initial * x_initial
si_equivalent = t_initial * (1 - x_initial)
si_removed = t_initial - t_final
oxidized_fraction = si_removed / si_equivalent

# Independent road: remove Si atoms one at a time and count the rest
atoms_start = 50000
ge_start = 10000
si_start = atoms_start - ge_start
nm_per_atom = t_initial / atoms_start


def remove_silicon(ge_atoms, si_atoms, target):
    while si_atoms > 0 and ge_atoms / (ge_atoms + si_atoms) < target:
        si_atoms -= 1
    return ge_atoms, si_atoms


ge_left, si_left = remove_silicon(ge_start, si_start, x_final)
t_counted = (ge_left + si_left) * nm_per_atom
assert abs(t_counted - t_final) < 2 * nm_per_atom
assert abs((si_start - si_left) / si_start - oxidized_fraction) < 1e-4
ge_all, si_all = remove_silicon(ge_start, si_start, 1.0)
t_complete = (ge_all + si_all) * nm_per_atom
x_complete = ge_all / (ge_all + si_all)
assert si_all == 0 and abs(t_complete - ge_equivalent) < 1e-9

# Imperfect retention: a trial loss of Ge
loss = 0.05
ge_kept = round(ge_start * (1 - loss))
ge_l, si_l = remove_silicon(ge_kept, si_start, x_final)
t_with_loss = (ge_l + si_l) * nm_per_atom
assert abs(t_with_loss - t_final * (1 - loss)) < 2 * nm_per_atom
x_with_loss = ge_kept * nm_per_atom / t_final
assert abs(x_with_loss - x_final * (1 - loss)) < 1e-9

# Atomic volume change, stress-free alloy with linear lattice constant
a_si, a_ge = 0.5431, 0.5658


def lattice(x):
    return a_si + x * (a_ge - a_si)


area = atoms_start * lattice(x_initial)**3 / 8 / t_initial
t_density = (ge_left + si_left) * lattice(x_final)**3 / 8 / area
volume_ratio = (lattice(x_final) / lattice(x_initial))**3
assert abs(t_density - t_final * volume_ratio) < 0.003

# Oxide grown from the removed Si
oxide_density, oxide_molar_mass = 2.20, 60.08  # g/cm3, g/mol
n_si = 8 / a_si**3  # atoms per nm3
n_oxide = oxide_density / oxide_molar_mass * N_A * 1e-21
oxide_ratio = n_si / n_oxide
t_oxide = si_removed * oxide_ratio

# Diffusion in the shrinking layer; conservation is not imposed
s = np.linspace(0, 1, 201)
ds = s[1] - s[0]


def evolve(profile, h_start, speed, diffusivity, duration):
    def rate(time, x):
        h = h_start - speed * time
        slope = np.zeros_like(x)
        slope[1:-1] = (x[2:] - x[:-2]) / (2 * ds)
        slope[-1] = speed * h * x[-1] / diffusivity
        curve = np.empty_like(x)
        curve[1:-1] = (x[2:] - 2 * x[1:-1] + x[:-2]) / ds**2
        curve[0] = 2 * (x[1] - x[0]) / ds**2
        curve[-1] = 2 * (x[-2] - x[-1] + ds * slope[-1]) / ds**2
        return diffusivity / h**2 * curve - s * speed / h * slope

    run = solve_ivp(rate, (0, duration), profile, method="LSODA",
                    rtol=1e-7, atol=1e-9, lband=1, uband=1)
    assert run.success
    assert run.y.max() < 1 and run.y.min() > 0
    return run.y[:, -1]


speed = 0.005  # nm/s
duration = si_removed / speed
profiles = {}
for diffusivity in (0.1, 1.0, 10.0):
    start = np.full(s.size, x_initial)
    x_end = evolve(start, t_initial, speed, diffusivity, duration)
    profiles[diffusivity] = x_end
    assert abs(trapezoid(x_end, s) - x_final) < 1e-3


def difference(profile):
    return profile[-1] - profile[0]


def parabolic_difference(diffusivity):
    return speed * ge_equivalent / (2 * diffusivity)


for diffusivity, tolerance in ((1.0, 0.03), (10.0, 0.005)):
    # tolerance covers the next order in speed * thickness / diffusivity
    ratio = difference(profiles[diffusivity]) / parabolic_difference(diffusivity)
    assert abs(ratio - 1) < tolerance
# The slow-oxidation profile is a parabola in height
shape = (profiles[10.0] - profiles[10.0][0]) / difference(profiles[10.0])
assert np.max(np.abs(shape - s**2)) < 0.01

# Inert anneal of the uneven layer
anneal_time = 1200.0
half_way = evolve(profiles[0.1], t_final, 0.0, 0.1, anneal_time / 2)
annealed = evolve(half_way, t_final, 0.0, 0.1, anneal_time / 2)
decay_time = t_final**2 / (np.pi**2 * 0.1)
measured_decay = difference(annealed) / difference(half_way)
assert abs(measured_decay / np.exp(-anneal_time / 2 / decay_time) - 1) < 0.01
assert abs(trapezoid(annealed, s) - x_final) < 1e-3

# Solidus of ideal solid and liquid solutions
melt_si, melt_ge = 1687.0, 1211.0  # K
heat_si, heat_ge = 50.2e3, 36.9e3  # J/mol


def liquid_to_solid(temp):
    k_si = np.exp(-heat_si / R * (1 / temp - 1 / melt_si))
    k_ge = np.exp(-heat_ge / R * (1 / temp - 1 / melt_ge))
    return k_si, k_ge


def solidus_condition(temp, x):
    k_si, k_ge = liquid_to_solid(temp)
    return (1 - x) * k_si + x * k_ge - 1


def melting_gap(temp, x):
    """Lowest liquid free energy above the tangent to the solid curve."""
    y = np.linspace(1e-4, 1 - 1e-4, 20001)
    liquid = ((1 - y) * heat_si * (1 - temp / melt_si)
              + y * heat_ge * (1 - temp / melt_ge)
              + R * temp * (y * np.log(y) + (1 - y) * np.log(1 - y)))
    tangent = R * temp * (y * np.log(x) + (1 - y) * np.log(1 - x))
    return np.min(liquid - tangent)


solidus = brentq(solidus_condition, melt_ge, melt_si, args=(x_final,))
assert melting_gap(solidus - 1, x_final) > 0 > melting_gap(solidus + 1, x_final)
process_temp = 1000.0 + zero_Celsius
x_melt = brentq(lambda x: solidus_condition(process_temp, x), 0.01, 0.99)
assert melting_gap(process_temp, x_melt - 0.01) > 0
assert melting_gap(process_temp, x_melt + 0.01) < 0
assert solidus > process_temp > melt_ge

print(f"Initial alloy thickness: {t_initial:.1f} nm")
print(f"Initial Ge content: {100*x_initial:.1f} atomic percent")
print(f"Target Ge content: {100*x_final:.1f} atomic percent")
print(f"Ge equivalent thickness: {ge_equivalent:.1f} nm")
print(f"Initial Si equivalent thickness: {si_equivalent:.1f} nm")
print(f"Final thickness, formula: {t_final:.2f} nm")
print(f"Final thickness, atom count: {t_counted:.2f} nm")
print(f"Si equivalent thickness oxidized: {si_removed:.1f} nm")
print(f"Si equivalent thickness left: {si_equivalent-si_removed:.1f} nm")
print(f"Fraction of Si oxidized: {100*oxidized_fraction:.1f} percent")
print(f"Thickness after complete Si oxidation: {t_complete:.2f} nm")
print(f"Ge content after complete oxidation: {100*x_complete:.1f} percent")
print(f"Oxide density used: {oxide_density:.2f} g/cm3")
print(f"SiO2 molar mass used: {oxide_molar_mass:.2f} g/mol")
print(f"Si atomic density: {n_si:.2f} per nm3")
print(f"SiO2 unit density: {n_oxide:.2f} per nm3")
print(f"Oxide thickness per Si thickness: {oxide_ratio:.3f} (no unit)")
print(f"Oxide grown: {t_oxide:.1f} nm")
print(f"Lattice constants used, Si and Ge: {a_si:.4f}, {a_ge:.4f} nm")
print(f"Lattice constant at initial content: {lattice(x_initial):.4f} nm")
print(f"Lattice constant at target content: {lattice(x_final):.4f} nm")
print(f"Atomic volume ratio, final/initial: {volume_ratio:.4f} (no unit)")
print(f"Final thickness with volume change: {t_density:.2f} nm")
print(f"Trial Ge loss: {100*loss:.1f} percent of the Ge")
print(f"Thickness at target content with loss: {t_with_loss:.2f} nm")
print(f"Ge content at {t_final:.0f} nm with loss: {100*x_with_loss:.1f} percent")
print(f"Si consumption speed: {speed:.4f} nm/s")
print(f"Oxidation time: {duration/60:.1f} min")
for diffusivity in (0.1, 1.0):
    p = profiles[diffusivity]
    label = f"D = {diffusivity:.1f} nm2/s"
    print(f"{label}, mean Ge: {100*trapezoid(p, s):.2f} percent")
    print(f"{label}, Ge at buried oxide: {100*p[0]:.1f} percent")
    print(f"{label}, Ge at front: {100*p[-1]:.1f} percent")
    print(f"{label}, Ge difference: {100*difference(p):.2f} points")
    estimate = 100 * parabolic_difference(diffusivity)
    print(f"{label}, parabolic estimate: {estimate:.2f} points")
    number = speed * t_final / diffusivity
    print(f"{label}, final speed*thickness/D: {number:.2f} (no unit)")
print(f"Inert anneal time, D = 0.1 nm2/s: {anneal_time/60:.1f} min")
print(f"Profile decay time, D = 0.1 nm2/s: {decay_time/60:.2f} min")
print(f"Ge difference after anneal: {100*difference(annealed):.2f} points")
print(f"Process temperature: {process_temp-zero_Celsius:.0f} C")
print(f"Melting points used, Si and Ge: {melt_si:.0f}, {melt_ge:.0f} K")
print(f"Melting heats used, Si and Ge: {heat_si/1e3:.1f}, {heat_ge/1e3:.1f} kJ/mol")
print(f"Ideal solidus at target content: {solidus-zero_Celsius:.0f} C")
print(f"Pure Ge melting point: {melt_ge-zero_Celsius:.0f} C")
print(f"Ge content where melting starts at process T: {100*x_melt:.1f} percent")
print(f"Mean thickness at that content: {ge_equivalent/x_melt:.1f} nm")
print("all assertions hold")
```

It prints:

```
Initial alloy thickness: 50.0 nm
Initial Ge content: 20.0 atomic percent
Target Ge content: 50.0 atomic percent
Ge equivalent thickness: 10.0 nm
Initial Si equivalent thickness: 40.0 nm
Final thickness, formula: 20.00 nm
Final thickness, atom count: 20.00 nm
Si equivalent thickness oxidized: 30.0 nm
Si equivalent thickness left: 10.0 nm
Fraction of Si oxidized: 75.0 percent
Thickness after complete Si oxidation: 10.00 nm
Ge content after complete oxidation: 100.0 percent
Oxide density used: 2.20 g/cm3
SiO2 molar mass used: 60.08 g/mol
Si atomic density: 49.94 per nm3
SiO2 unit density: 22.05 per nm3
Oxide thickness per Si thickness: 2.265 (no unit)
Oxide grown: 67.9 nm
Lattice constants used, Si and Ge: 0.5431, 0.5658 nm
Lattice constant at initial content: 0.5476 nm
Lattice constant at target content: 0.5544 nm
Atomic volume ratio, final/initial: 1.0378 (no unit)
Final thickness with volume change: 20.76 nm
Trial Ge loss: 5.0 percent of the Ge
Thickness at target content with loss: 19.00 nm
Ge content at 20 nm with loss: 47.5 percent
Si consumption speed: 0.0050 nm/s
Oxidation time: 100.0 min
D = 0.1 nm2/s, mean Ge: 50.00 percent
D = 0.1 nm2/s, Ge at buried oxide: 40.6 percent
D = 0.1 nm2/s, Ge at front: 70.7 percent
D = 0.1 nm2/s, Ge difference: 30.12 points
D = 0.1 nm2/s, parabolic estimate: 25.00 points
D = 0.1 nm2/s, final speed*thickness/D: 1.00 (no unit)
D = 1.0 nm2/s, mean Ge: 50.00 percent
D = 1.0 nm2/s, Ge at buried oxide: 49.2 percent
D = 1.0 nm2/s, Ge at front: 51.7 percent
D = 1.0 nm2/s, Ge difference: 2.54 points
D = 1.0 nm2/s, parabolic estimate: 2.50 points
D = 1.0 nm2/s, final speed*thickness/D: 0.10 (no unit)
Inert anneal time, D = 0.1 nm2/s: 20.0 min
Profile decay time, D = 0.1 nm2/s: 6.75 min
Ge difference after anneal: 1.22 points
Process temperature: 1000 C
Melting points used, Si and Ge: 1687, 1211 K
Melting heats used, Si and Ge: 50.2, 36.9 kJ/mol
Ideal solidus at target content: 1103 C
Pure Ge melting point: 938 C
Ge content where melting starts at process T: 77.8 percent
Mean thickness at that content: 12.8 nm
all assertions hold
```
